# Why tracer and chemical oxygen-exchange coefficients differ on an oxide film: a numerical check

```python
"""Tracer and chemical oxygen exchange on a mixed-conducting oxide film.

Result under test, close to equilibrium:
    k_chem = m * gamma * k_tracer
gamma = d ln(a_O) / d ln(c_O), a_O = oxygen activity, c_O = lattice oxygen
concentration; m = kinetic factor of the two-step surface mechanism
    O2 + 2 free sites <-> 2 O(ad)               r1 events / (cm2 s)
    O(ad) + vacancy <-> O(lattice) + 2 holes    r2 events / (cm2 s)
    m = (1/(2 r1) + 1/r2) / (1/(4 r1) + 1/r2)
Oxide ABO(3-delta), acceptor fraction x, hole fraction h = x - 2 delta.
The mass-action model below resolves both isotopes and contains neither
gamma nor m. Lengths are in cm, pressures in atm, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Chosen parameters: rough regime of La0.6Sr0.4FeO(3-delta)
TEMPERATURE = 1073.0
P_REF = 0.21
ACCEPTOR = 0.4
DELTA_REF = 0.08
CELL = 0.39e-7
FILM = 1.0e-4
COVERAGE_REF = 0.01
R1_REF = 1.0e16
R2_REF = 2.0e16
D_TRACER = 1.0e-8

HOLE_REF = ACCEPTOR - 2 * DELTA_REF
SITES = 1 / CELL**2             # adsorption sites per cm2
UNITS = FILM / CELL**3          # formula units per cm2 of film
KT_EV = const.k * TEMPERATURE / const.e


def make_model(r1=R1_REF, r2=R2_REF, power=0.0, place_exchange=0.0):
    """Rate constants that give the stated event rates at P_REF."""
    a, d, h = COVERAGE_REF, DELTA_REF, HOLE_REF
    return dict(
        diss=r1 / (P_REF * (1 - a)**2), reco=r1 / a**2,
        inc=r2 / (a * d * (1 - h)**2),
        rem=r2 / ((1 - a) * (3 - d) * h**2),
        swap=place_exchange / (a * (3 - d)), power=power)


def derivative(state, p, x18, c):
    """Time derivative of (ad16, ad18, lattice16, lattice18)."""
    a16, a18, n16, n18 = state
    a, n = a16 + a18, n16 + n18
    free, delta = 1 - a, 3 - n
    h = ACCEPTOR - 2 * delta
    common = (h / HOLE_REF)**c["power"]
    gas = c["diss"] * p * free**2
    in16 = 2 * common * (gas * (1 - x18) - c["reco"] * a * a16)
    in18 = 2 * common * (gas * x18 - c["reco"] * a * a18)
    fill = common * c["inc"] * delta * (1 - h)**2
    leave = common * c["rem"] * free * h**2
    swap18 = c["swap"] * (a18 * n16 - a16 * n18)
    up16 = fill * a16 - leave * n16 - swap18
    up18 = fill * a18 - leave * n18 + swap18
    return np.array([(in16 - up16) / SITES, (in18 - up18) / SITES,
                     up16 / UNITS, up18 / UNITS])


def equilibrium(p, c):
    """Coverage and delta in equilibrium with oxygen at pressure p."""
    ratio = np.sqrt(c["diss"] * p / c["reco"])
    target = np.log(c["inc"] / c["rem"] * ratio)

    def mismatch(d):
        h = ACCEPTOR - 2 * d
        return np.log((3 - d) * h**2 / (d * (1 - h)**2)) - target
    delta = brentq(mismatch, 1e-9, ACCEPTOR / 2 - 1e-9, xtol=1e-15)
    return ratio / (1 + ratio), delta


def mode_coefficients(p, c):
    """k_tracer and k_chem from the two slow modes of the rate model."""
    a, d = equilibrium(p, c)
    x18 = 0.5
    base = np.array([a * (1 - x18), a * x18,
                     (3 - d) * (1 - x18), (3 - d) * x18])
    jac = np.zeros((4, 4))
    for j in range(4):          # complex-step derivative, no cancellation
        shifted = base.astype(complex)
        shifted[j] += 1e-30j
        jac[:, j] = derivative(shifted, p, x18, c).imag / 1e-30
    values, vectors = np.linalg.eig(jac)
    slow = np.argsort(np.abs(values))[:2]

    def net_share(i):           # zero if total oxygen stays constant
        v = vectors[2:, i]
        return abs(v.sum()) / np.abs(v).sum()
    tracer, chemical = sorted(slow, key=net_share)
    assert net_share(tracer) < 1e-3 < net_share(chemical)
    return (-values[tracer].real * FILM, -values[chemical].real * FILM)


def gamma_numeric(p, c):
    """Thermodynamic factor from the equilibrium oxygen content."""
    e = 1e-4
    up = 3 - equilibrium(p * np.exp(e), c)[1]
    down = 3 - equilibrium(p * np.exp(-e), c)[1]
    return 0.5 * 2 * e / np.log(up / down)


def gamma_formula(d):
    h = ACCEPTOR - 2 * d
    return 3 / d + 4 * (3 - d) / (h * (1 - h))


def m_formula(r1, r2):
    return (1 / (2 * r1) + 1 / r2) / (1 / (4 * r1) + 1 / r2)


def event_rates(p, c):
    a, d = equilibrium(p, c)
    h = ACCEPTOR - 2 * d
    return (c["diss"] * p * (1 - a)**2, c["inc"] * a * d * (1 - h)**2)


def response_time(p_start, p_end, x18, c, guess):
    """Time for 1 - 1/e of the change after a switch of the gas."""
    a, d = equilibrium(p_start, c)
    start = np.array([a, 0.0, 3 - d, 0.0])
    if x18 > 0:                 # isotope switch at constant pressure
        goal = (1 - np.exp(-1)) * x18 * (3 - d)

        def reached(t, y):
            return y[3] - goal
    else:                       # pressure switch
        final = 3 - equilibrium(p_end, c)[1]
        goal = final + np.exp(-1) * (start[2] - final)

        def reached(t, y):
            return y[2] + y[3] - goal
    reached.terminal = True
    run = solve_ivp(lambda t, y: derivative(y, p_end, x18, c),
                    (0, 20 * guess), start, method="Radau",
                    events=reached, rtol=1e-8, atol=1e-12)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


model = make_model()
c_oxygen = (3 - DELTA_REF) / CELL**3
gamma = gamma_formula(DELTA_REF)
m = m_formula(R1_REF, R2_REF)
exchange_flux = 1 / (1 / (2 * R1_REF) + 1 / R2_REF)
k_tracer, k_chem = mode_coefficients(P_REF, model)

# Thermodynamic factor and both coefficients at the reference state.
# The 1e-3 tolerance allows for oxygen stored in the adlayer.
assert abs(gamma_numeric(P_REF, model) / gamma - 1) < 1e-5
assert abs(k_tracer * c_oxygen / exchange_flux - 1) < 1e-3
assert abs(k_chem / (m * gamma * exchange_flux / c_oxygen) - 1) < 1e-3

# Flux ratios and affinity, far from equilibrium: the solid's activity is
# expressed by the gas pressure with which it would be in equilibrium.
a_try, d_try = 0.02, 0.09
h_try = ACCEPTOR - 2 * d_try
log_flux1 = np.log(model["diss"] * P_REF * (1 - a_try)**2
                   / (model["reco"] * a_try**2))
log_flux2 = np.log(model["inc"] * a_try * d_try * (1 - h_try)**2
                   / (model["rem"] * (1 - a_try) * (3 - d_try) * h_try**2))
log_p_solid = brentq(
    lambda q: equilibrium(np.exp(q), model)[1] - d_try, -12, 3)
assert abs(log_flux1 + 2 * log_flux2
           - (np.log(P_REF) - log_p_solid)) < 1e-7


def quasi_steady_flux(p):
    """Net uptake with the lattice frozen and the adlayer steady."""
    n = 3 - DELTA_REF

    def imbalance(a):
        return derivative([a, 0.0, n, 0.0], p, 0.0, model)[0]
    a = brentq(imbalance, 1e-6, 0.5, xtol=1e-16, rtol=1e-14)
    return derivative([a, 0.0, n, 0.0], p, 0.0, model)[2] * UNITS


step = 1e-3
flux_per_log_activity = (quasi_steady_flux(P_REF * np.exp(step))
                         - quasi_steady_flux(P_REF * np.exp(-step))) / step
assert abs(flux_per_log_activity / (m * exchange_flux) - 1) < 1e-4
k_activity = flux_per_log_activity / c_oxygen

# Other oxygen pressures: gamma, m and the exchange rates all change.
table = []
for p in (1e-4, 1e-2, 0.21, 1.0):
    delta_p = equilibrium(p, model)[1]
    gamma_p = gamma_formula(delta_p)
    m_p = m_formula(*event_rates(p, model))
    kt, kc = mode_coefficients(p, model)
    assert abs(gamma_numeric(p, model) / gamma_p - 1) < 1e-4
    assert abs(kc / kt / (m_p * gamma_p) - 1) < 2e-3
    table.append((p, delta_p, gamma_p, m_p, kt, kc))

# Kinetic limits: slow dissociation and slow incorporation.
kt, kc = mode_coefficients(P_REF, make_model(r1=R1_REF * 1e-3))
m_slow_diss = kc / kt / gamma
kt, kc = mode_coefficients(P_REF, make_model(r2=R2_REF * 1e-3))
m_slow_inc = kc / kt / gamma
assert abs(m_slow_diss - 2) < 0.01 and abs(m_slow_inc - 1) < 0.01

# Prefactor common to both directions: no first-order effect.
prefactor_model = make_model(power=3.0)
kt, kc = mode_coefficients(P_REF, prefactor_model)
assert abs(kt / k_tracer - 1) < 1e-6 and abs(kc / k_chem - 1) < 1e-6

# Place exchange moves tracer but gives no net uptake.
swap_rate = 5 * R2_REF
k_tracer_swap, k_chem_swap = mode_coefficients(
    P_REF, make_model(place_exchange=swap_rate))
flux_swap = 1 / (1 / (2 * R1_REF) + 1 / (R2_REF + swap_rate))
assert abs(k_chem_swap / k_chem - 1) < 1e-5
assert abs(k_tracer_swap * c_oxygen / flux_swap - 1) < 1e-3
m_swap = k_chem_swap / k_tracer_swap / gamma
assert m_swap < 1

# Switches followed in time. The pressure step is 1 percent, so second-order
# terms of about that size are allowed for in its tolerance.
tau_tracer = FILM / k_tracer
tau_chem = FILM / k_chem
t_tracer = response_time(P_REF, P_REF, 0.95, model, tau_tracer)
t_chem = response_time(P_REF, 1.01 * P_REF, 0.0, model, tau_chem)
assert abs(t_tracer / tau_tracer - 1) < 2e-3
assert abs(t_chem / tau_chem - 1) < 1e-2

P_LOW = 0.10
k_up = FILM / response_time(P_LOW, P_REF, 0.0, model, tau_chem)
k_down = FILM / response_time(P_REF, P_LOW, 0.0, model, tau_chem)
k_up_pre = FILM / response_time(P_LOW, P_REF, 0.0, prefactor_model, tau_chem)
assert k_up > k_down
assert abs(k_up_pre / k_up - 1) > 0.01

# Sizes of neglected effects
biot = m * k_tracer * FILM / D_TRACER
root = brentq(lambda b: b * np.tan(b) - biot, 1e-9, 1.5)
diffusion_delay = biot / root**2 - 1
storage = (SITES * COVERAGE_REF * (1 - COVERAGE_REF)
           / (UNITS * (3 - DELTA_REF) / gamma))
FLUSH = 0.2
isotope_effect = np.sqrt(18 / 16) - 1
ACTIVATION, T_ERROR = 1.5, 5.0
temperature_effect = np.exp(
    ACTIVATION / KT_EV * (1 - TEMPERATURE / (TEMPERATURE + T_ERROR))) - 1
mass_o2 = 31.998e-3 / const.N_A
impingement = (P_REF * const.atm * 1e-4
               / np.sqrt(2 * np.pi * mass_o2 * const.k * TEMPERATURE))


def log_activity(d, interaction=0.0, disproportionation=0.0):
    """ln a_O up to a constant, with optional corrections."""
    q = ACCEPTOR - 2 * d
    electrons = 0.0
    if disproportionation > 0:
        electrons = brentq(
            lambda n: (q + n) * n - disproportionation * (1 - q - 2 * n)**2,
            0, 0.3, xtol=1e-17, rtol=1e-14)
    h = q + electrons
    return (np.log((3 - d) / d) + 2 * np.log(h / (1 - h - electrons))
            - interaction * d / KT_EV)


def gamma_corrected(**extra):
    e = 1e-5
    return -(3 - DELTA_REF) * (log_activity(DELTA_REF + e, **extra)
                               - log_activity(DELTA_REF - e, **extra)) / (2 * e)


assert abs(gamma_corrected() / gamma - 1) < 1e-5
INTERACTION, DISPROPORTIONATION = 0.5, 1e-6
gamma_interaction = gamma_corrected(interaction=INTERACTION)
gamma_disprop = gamma_corrected(disproportionation=DISPROPORTIONATION)

print("INPUTS (rough regime of La0.6Sr0.4FeO3-delta)")
print(f"temperature {TEMPERATURE:.0f} K, kT {KT_EV:.5f} eV")
print(f"oxygen pressure {P_REF:.2f} atm")
print(f"acceptor fraction {ACCEPTOR:.2f}, delta {DELTA_REF:.3f}")
print(f"hole fraction {HOLE_REF:.3f}")
print(f"cell edge {CELL*1e7:.2f} nm, film {FILM*1e7:.0f} nm")
print(f"adatom coverage {COVERAGE_REF:.3f}")
print(f"dissociation events r1 {R1_REF:.2e} /(cm2 s)")
print(f"incorporation events r2 {R2_REF:.2e} /(cm2 s)")
print("RESULTS")
print(f"lattice oxygen concentration {c_oxygen:.4e} /cm3")
print(f"tracer exchange flux J0 {exchange_flux:.4e} /(cm2 s)")
print(f"flux per unit ln a_O, L {flux_per_log_activity:.4e} /(cm2 s)")
print(f"gamma: vacancy-site term {3/DELTA_REF:.2f}")
print(f"gamma: hole term {gamma - 3/DELTA_REF:.2f}")
print(f"gamma total {gamma:.2f}")
print(f"gamma from equilibrium slope {gamma_numeric(P_REF, model):.2f}")
print(f"kinetic factor m {m:.4f}, product m*gamma {m*gamma:.2f}")
print(f"k_tracer (slow mode) {k_tracer:.4e} cm/s")
print(f"activity-based coefficient L/c_O {k_activity:.4e} cm/s")
print(f"k_chem (slow mode) {k_chem:.4e} cm/s")
print(f"k_chem / k_tracer (slow modes) {k_chem/k_tracer:.2f}")
print(f"tracer time: mode {tau_tracer:.1f} s, switch {t_tracer:.1f} s")
print(f"chemical time: mode {tau_chem:.3f} s, 1% step {t_chem:.3f} s")
print("PRESSURE: atm, delta, gamma, m, k_tracer, k_chem (cm/s)")
for p, d, g, mm, kt, kc in table:
    print(f"{p:.4f} {d:.4f} {g:.1f} {mm:.3f} {kt:.3e} {kc:.3e}")
print("MECHANISM")
print(f"m, dissociation 1000 times slower {m_slow_diss:.4f}")
print(f"m, incorporation 1000 times slower {m_slow_inc:.4f}")
print(f"place exchange at {swap_rate:.1e} /(cm2 s): m {m_swap:.4f}")
print(f"  k_tracer {k_tracer_swap:.3e}, k_chem {k_chem_swap:.3e} cm/s")
print("LARGE STEPS (apparent k_chem from 1-1/e time)")
print(f"{P_LOW:.2f} to {P_REF:.2f} atm: {k_up:.3e} cm/s")
print(f"{P_REF:.2f} to {P_LOW:.2f} atm: {k_down:.3e} cm/s")
print(f"upward, prefactor (h/h_ref)^3: {k_up_pre:.3e} cm/s")
print("NEGLECTED EFFECTS")
print(f"film diffusion, D* {D_TRACER:.0e} cm2/s: {100*diffusion_delay:.3f} %")
print(f"thickness for Biot number 1: {FILM/biot*1e4:.0f} um")
print(f"adlayer/film chemical storage: {100*storage:.4f} %")
print(f"gas flush {FLUSH:.1f} s / chemical time: {100*FLUSH/tau_chem:.1f} %")
print(f"isotope mass, sqrt(18/16)-1: {100*isotope_effect:.1f} %")
print(f"{T_ERROR:.0f} K mismatch at {ACTIVATION:.1f} eV: "
      f"{100*temperature_effect:.1f} % in k")
print(f"defect interaction {INTERACTION:.1f} eV per unit delta: "
      f"gamma {100*(gamma_interaction/gamma-1):+.1f} %")
print(f"disproportionation constant {DISPROPORTIONATION:.0e}: "
      f"gamma {100*(gamma_disprop/gamma-1):+.4f} %")
print(f"O2 impingement {impingement:.2e} /(cm2 s)")
print(f"dissociations per O2 impact {R1_REF/impingement:.1e}")
print("every check passed")
```

Printed output:

```
INPUTS (rough regime of La0.6Sr0.4FeO3-delta)
temperature 1073 K, kT 0.09246 eV
oxygen pressure 0.21 atm
acceptor fraction 0.40, delta 0.080
hole fraction 0.240
cell edge 0.39 nm, film 1000 nm
adatom coverage 0.010
dissociation events r1 1.00e+16 /(cm2 s)
incorporation events r2 2.00e+16 /(cm2 s)
RESULTS
lattice oxygen concentration 4.9225e+22 /cm3
tracer exchange flux J0 1.0000e+16 /(cm2 s)
flux per unit ln a_O, L 1.3333e+16 /(cm2 s)
gamma: vacancy-site term 37.50
gamma: hole term 64.04
gamma total 101.54
gamma from equilibrium slope 101.54
kinetic factor m 1.3333, product m*gamma 135.38
k_tracer (slow mode) 2.0315e-07 cm/s
activity-based coefficient L/c_O 2.7086e-07 cm/s
k_chem (slow mode) 2.7502e-05 cm/s
k_chem / k_tracer (slow modes) 135.38
tracer time: mode 492.3 s, switch 492.3 s
chemical time: mode 3.636 s, 1% step 3.621 s
PRESSURE: atm, delta, gamma, m, k_tracer, k_chem (cm/s)
0.0001 0.1679 206.4 1.986 2.020e-10 8.283e-08
0.0100 0.1224 112.3 1.811 1.786e-08 3.633e-06
0.2100 0.0800 101.5 1.333 2.031e-07 2.750e-05
1.0000 0.0581 109.5 1.130 4.320e-07 5.347e-05
MECHANISM
m, dissociation 1000 times slower 1.9977
m, incorporation 1000 times slower 1.0005
place exchange at 1.0e+17 /(cm2 s): m 0.7778
  k_tracer 3.483e-07, k_chem 2.750e-05 cm/s
LARGE STEPS (apparent k_chem from 1-1/e time)
0.10 to 0.21 atm: 2.605e-05 cm/s
0.21 to 0.10 atm: 1.983e-05 cm/s
upward, prefactor (h/h_ref)^3: 2.184e-05 cm/s
NEGLECTED EFFECTS
film diffusion, D* 1e-08 cm2/s: 0.090 %
thickness for Biot number 1: 369 um
adlayer/film chemical storage: 0.0134 %
gas flush 0.2 s / chemical time: 5.5 %
isotope mass, sqrt(18/16)-1: 6.1 %
5 K mismatch at 1.5 eV: 7.8 % in k
defect interaction 0.5 eV per unit delta: gamma +15.6 %
disproportionation constant 1e-06: gamma -0.0017 %
O2 impingement 3.03e+22 /(cm2 s)
dissociations per O2 impact 3.3e-07
every check passed
```
